# Silicide Thickness after Equal Anneals: The Arrhenius Slope Is Half the Energy: test program

```python
"""
Result under test: a silicide layer growing from zero thickness by the
parabolic law x^2 = K t, K = K0 exp(-E/kT), gives at equal anneal times an
Arrhenius plot of ln x against 1/kT with slope -E/2, not -E.

x thickness (nm), t time (s), T temperature (K), K growth constant (nm^2/s),
E activation energy of K (eV), beta = 1/kT (1/eV).
R is the speed (nm/s) of a growth limited by the interface reaction alone.
Thicknesses are found by integrating the slowness dt/dx numerically.
Material values are rough ones for the regime of Ni2Si growth.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

kB = constants.k / constants.e          # eV/K
E, K0 = 1.5, 1.0e14                     # eV, nm^2/s
anneal = 1800.0                         # s
temps = np.array([500.0, 520.0, 540.0, 560.0, 580.0])
T_mid = 540.0
nickel, yield_ratio = 100.0, 1.5        # nm Ni, nm silicide per nm Ni


def K(T):
    return K0 * np.exp(-E / (kB * T))


def thickness(slowness, T, t, start=0.0):
    """Solve integral of (dt/dx) dx from start to x = t for x."""
    def excess(x):
        return quad(lambda s: slowness(s, T), start, x)[0] - t
    return brentq(excess, start, 5000.0, xtol=1e-11, rtol=1e-13)


def series(slowness, start=0.0, t=anneal):
    return np.array([thickness(slowness, T, t, start) for T in temps])


def fitted_energy(y):
    """Minus the slope of ln y against 1/kT, least squares."""
    return -np.polyfit(1 / (kB * temps), np.log(y), 1)[0]


def local_energy(slowness, T, start=0.0, h=1e-3):
    beta = 1 / (kB * T)
    hot = thickness(slowness, 1 / (kB * (beta - h)), anneal, start)
    cold = thickness(slowness, 1 / (kB * (beta + h)), anneal, start)
    return np.log(hot / cold) / (2 * h)


def local_exponent(slowness, T, start=0.0, h=1e-3):
    late = thickness(slowness, T, anneal * np.exp(h), start)
    early = thickness(slowness, T, anneal * np.exp(-h), start)
    return np.log(late / early) / (2 * h)


def diffusion(x, T):
    return 2 * x / K(T)


# Parabolic growth from zero thickness
x = series(diffusion)
E_plot = fitted_energy(x)
E_square = fitted_energy(x**2 / anneal)
assert np.allclose(x, np.sqrt(K(temps) * anneal), rtol=1e-8)
assert abs(E_plot - E / 2) < 1e-6
assert abs(E_square - E) < 1e-6
assert x.max() < nickel * yield_ratio   # metal is not used up

print("Inputs: E = %.2f eV, K0 = %.1e nm^2/s, t = %.0f s" % (E, K0, anneal))
print("Ni film %.0f nm, can supply %.0f nm silicide (rough)"
      % (nickel, nickel * yield_ratio))
print("T (K) | 1/kT (1/eV) | K (nm^2/s) | x (nm) | ln(x/nm)")
for T, xi in zip(temps, x):
    print("%.0f | %.3f | %.4f | %.2f | %.4f"
          % (T, 1 / (kB * T), K(T), xi, np.log(xi)))
print("Energy from ln x, equal times: %.4f eV" % E_plot)
print("Energy from ln(x^2/t): %.4f eV" % E_square)

# Growth rate at equal time, and time to equal thickness
rate = (series(diffusion, t=anneal + 1) - series(diffusion, t=anneal - 1)) / 2
E_rate = fitted_energy(rate)
target = 40.0
times = np.array([quad(diffusion, 0, target, args=(T,))[0] for T in temps])
E_time = -fitted_energy(times)
assert abs(E_rate - E / 2) < 1e-5
assert abs(E_time - E) < 1e-6
print("Energy from growth rate at equal time: %.4f eV" % E_rate)
print("Times to reach %.0f nm (s): %s"
      % (target, ", ".join("%.0f" % v for v in times)))
print("Energy from time to equal thickness: %.4f eV" % E_time)

# Cost of using the uncorrected slope to predict another anneal
T_low, goal = 450.0, 20.0
true_time = quad(diffusion, 0, goal, args=(T_low,))[0]
K_anchor = x[2]**2 / anneal
gap = 1 / (kB * T_low) - 1 / (kB * T_mid)
good_time = goal**2 / (K_anchor * np.exp(-E_square * gap))
bad_time = goal**2 / (K_anchor * np.exp(-E_plot * gap))
grown = thickness(diffusion, T_low, bad_time)
assert abs(good_time / true_time - 1) < 1e-5
assert abs(true_time / bad_time / np.exp(E / 2 * gap) - 1) < 1e-5
print("Time for %.0f nm at %.0f K, correct energy: %.1f h"
      % (goal, T_low, good_time / 3600))
print("Same, uncorrected slope used as energy: %.2f h" % (bad_time / 3600))
print("Ratio of the two times: %.1f" % (good_time / bad_time))
print("Thickness really grown in the shorter time: %.2f nm" % grown)


# Full moving-boundary diffusion, without the steady-flux assumption.
# S = volume of silicide per atom times concentration drop across the layer.
S = 0.05


def moving_boundary(T, cells):
    """Squared thickness after the anneal, on a grid stretched with x."""
    D, h = K(T) / (2 * S), 1.0 / cells
    xi = np.linspace(0, 1, cells + 1)

    def change(t, state):
        c = np.concatenate(([1.0], state[:-1], [0.0]))
        square = state[-1]
        edge = (3 * c[-1] - 4 * c[-2] + c[-3]) / (2 * h)
        growth = -2 * D * S * edge
        bend = (c[2:] - 2 * c[1:-1] + c[:-2]) / h**2
        tilt = (c[2:] - c[:-2]) / (2 * h)
        dc = D / square * bend + xi[1:-1] * growth / (2 * square) * tilt
        return np.append(dc, growth)

    begin = np.append(1 - xi[1:-1], 1e-3)
    run = solve_ivp(change, (0, anneal), begin, method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert run.success
    return run.y[-1, -1]


coarse = moving_boundary(500.0, 20)
cold, hot = moving_boundary(500.0, 40), moving_boundary(580.0, 40)
ratio = cold / (K(500.0) * anneal)
lam = brentq(lambda q: np.sqrt(np.pi) * q * np.exp(q * q) * erf(q) - S,
             1e-6, 1.0)
span = 1 / (kB * 500.0) - 1 / (kB * 580.0)
E_moving = 0.5 * np.log(hot / cold) / span
assert abs(ratio - 2 * lam**2 / S) < 2e-4
assert abs(ratio - (1 - S / 3)) < 1e-3   # next term is of order S^2
assert abs(E_moving - E / 2) < 1e-4
print("Moving boundary, S = %.2f: x^2/(K t) = %.4f" % (S, ratio))
print("Small-S estimate 1 - S/3 = %.4f" % (1 - S / 3))
print("Relative shift of x^2, 20 to 40 cells: %.1e" % abs(cold / coarse - 1))
print("Moving boundary, energy from ln x: %.4f eV" % E_moving)


# Cubic growth: grain-boundary paths thin out as grains widen with x
def cubic(s, T):
    return 3 * s**2 / (K(T) * target)


E_cubic = fitted_energy(series(cubic))
m_cubic = local_exponent(cubic, T_mid)
m_parab = local_exponent(diffusion, T_mid)
assert abs(E_cubic - E / 3) < 1e-6
assert abs(local_energy(cubic, T_mid) - E * m_cubic) < 1e-5
assert abs(m_parab - 0.5) < 1e-6
print("Time exponent m: parabolic %.4f, cubic %.4f" % (m_parab, m_cubic))
print("Cubic growth, energy from ln x: %.4f eV" % E_cubic)

# Initial layer
x0 = 5.0
x_init = series(diffusion, start=x0)
E_init = fitted_energy(x_init)
E_init_cold = local_energy(diffusion, 500.0, x0)
m_init_cold = local_exponent(diffusion, 500.0, x0)
E_init_fixed = fitted_energy(x_init**2 - x0**2)
assert abs(E_init_cold - E / 2 * (1 - x0**2 / x_init[0]**2)) < 1e-5
assert abs(E_init_cold - E * m_init_cold) < 1e-5
assert abs(E_init_fixed - E) < 1e-6
print("Initial layer %.0f nm: x at 500 K = %.2f nm" % (x0, x_init[0]))
print("  fitted energy %.4f eV; local at 500 K %.4f eV, m = %.4f"
      % (E_init, E_init_cold, m_init_cold))
print("  energy from ln(x^2 - x0^2): %.4f eV" % E_init_fixed)

# Interface reaction, alone and in series with diffusion
E_R, A_mid = 1.2, 10.0                  # eV, nm (K/R at T_mid)


def R(T):
    return K(T_mid) / A_mid * np.exp(-E_R / kB * (1 / T - 1 / T_mid))


def reaction(s, T):
    return 1 / R(T)


def mixed(s, T):
    return diffusion(s, T) + reaction(s, T)


E_reaction = fitted_energy(series(reaction))
x_mixed = series(mixed)
E_mixed = fitted_energy(x_mixed)
E_mixed_mid = local_energy(mixed, T_mid)
m_mixed = local_exponent(mixed, T_mid)
xm = x_mixed[2]
assert abs(E_reaction - E_R) < 1e-6
assert abs(E_mixed_mid - (xm * E + A_mid * E_R) / (2 * xm + A_mid)) < 1e-5
assert abs(E_mixed_mid - E * m_mixed) > 0.01   # two energies: rule fails
print("Interface reaction: E_R = %.2f eV, K/R = %.0f nm at %.0f K"
      % (E_R, A_mid, T_mid))
print("  reaction alone, energy from ln x: %.4f eV" % E_reaction)
print("  in series: x = %.2f nm at %.0f K, fitted energy %.4f eV"
      % (xm, T_mid, E_mixed))
print("  in series, local at %.0f K: %.4f eV, m = %.4f, m*E = %.4f eV"
      % (T_mid, E_mixed_mid, m_mixed, m_mixed * E))


# Driving force that enters as 1/kT
def driven(s, T):
    return diffusion(s, T) * T / T_mid


E_driven = fitted_energy(series(driven))
assert abs(local_energy(driven, T_mid) - (E - kB * T_mid) / 2) < 1e-5
print("Driving force as 1/kT: kT = %.4f eV at %.0f K, fitted %.4f eV"
      % (kB * T_mid, T_mid, E_driven))


# Grain-boundary transport, grain width doubling from 500 K to 580 K
def grains(s, T):
    return diffusion(s, T) * (1 + (T - 500.0) / 80.0)


x_grain = series(grains)
E_grain = fitted_energy(x_grain)
E_ends = np.log(x_grain[-1] / x_grain[0]) / span
assert abs(E_ends - (E - np.log(2) / span) / 2) < 1e-6
print("Grain width doubled over the range: fitted %.4f eV, twice %.4f eV"
      % (E_grain, 2 * E_grain))

# Metal used up
thin = 40.0
x_capped = np.minimum(x, thin * yield_ratio)
E_capped = fitted_energy(x_capped)
assert E_capped < E_plot - 0.05
print("Ni film %.0f nm (silicide stops at %.0f nm): fitted %.4f eV"
      % (thin, thin * yield_ratio, E_capped))

# Heating and cooling ramps between 300 K and the anneal temperature
ramp = 1.0                              # K/s
extra = np.array([2 * quad(K, 300.0, T)[0] / ramp for T in temps])
x_ramp = np.sqrt(K(temps) * anneal + extra)
E_ramp = fitted_energy(x_ramp)
assert abs(E_ramp - E / 2) < 0.005
print("Ramps of %.0f K/s: added time at 580 K %.1f s, fitted %.4f eV"
      % (ramp, extra[-1] / K(580.0), E_ramp))

print("done: every assertion held")
```

Printed output:

```
Inputs: E = 1.50 eV, K0 = 1.0e+14 nm^2/s, t = 1800 s
Ni film 100 nm, can supply 150 nm silicide (rough)
T (K) | 1/kT (1/eV) | K (nm^2/s) | x (nm) | ln(x/nm)
500 | 23.209 | 0.0760 | 11.69 | 2.4591
520 | 22.316 | 0.2899 | 22.84 | 3.1286
540 | 21.490 | 1.0014 | 42.46 | 3.7485
560 | 20.722 | 3.1666 | 75.50 | 4.3241
580 | 20.008 | 9.2489 | 129.03 | 4.8600
Energy from ln x, equal times: 0.7500 eV
Energy from ln(x^2/t): 1.5000 eV
Energy from growth rate at equal time: 0.7500 eV
Times to reach 40 nm (s): 21060, 5520, 1598, 505, 173
Energy from time to equal thickness: 1.5000 eV
Time for 20 nm at 450 K, correct energy: 70.0 h
Same, uncorrected slope used as energy: 2.79 h
Ratio of the two times: 25.1
Thickness really grown in the shorter time: 3.99 nm
Moving boundary, S = 0.05: x^2/(K t) = 0.9837
Small-S estimate 1 - S/3 = 0.9833
Relative shift of x^2, 20 to 40 cells: 2.9e-05
Moving boundary, energy from ln x: 0.7500 eV
Time exponent m: parabolic 0.5000, cubic 0.3333
Cubic growth, energy from ln x: 0.5000 eV
Initial layer 5 nm: x at 500 K = 12.72 nm
  fitted energy 0.7260 eV; local at 500 K 0.6341 eV, m = 0.4227
  energy from ln(x^2 - x0^2): 1.5000 eV
Interface reaction: E_R = 1.20 eV, K/R = 10 nm at 540 K
  reaction alone, energy from ln x: 1.2000 eV
  in series: x = 37.75 nm at 540 K, fitted energy 0.8094 eV
  in series, local at 540 K: 0.8026 eV, m = 0.5585, m*E = 0.8377 eV
Driving force as 1/kT: kT = 0.0465 eV at 540 K, fitted 0.7268 eV
Grain width doubled over the range: fitted 0.6420 eV, twice 1.2840 eV
Ni film 40 nm (silicide stops at 60 nm): fitted 0.5362 eV
Ramps of 1 K/s: added time at 580 K 36.3 s, fitted 0.7508 eV
done: every assertion held
```
